# Self-Scattering Monte Carlo for the Impact Ionization Coefficient

In the high-field region of a wide-gap power junction, an electron gains energy from the field and loses most of it to optical phonons. Now and then it escapes these losses long enough to create an electron-hole pair. The device engineer needs the number of such events per unit drift distance. A simulation can supply it, but two questions must be settled: how to sample flights when the scattering rate grows without limit, and what uncertainty to attach to a ratio of two fluctuating sums.

## Model and variables

The field $F$ is uniform and steady, and the electron density is low enough to neglect degeneracy and carrier-carrier scattering. The band is parabolic and isotropic. The positive $z$ axis points along the force on the electron, whose magnitude is $f=eF$. Define

$$
\mathbf u=\frac{\hbar\mathbf k}{\sqrt{2m}},\qquad E=|\mathbf u|^2,\qquad c=\sqrt{2/m}.
$$

The velocity is $\hbar\mathbf k/m=\sqrt{2m}\,\mathbf u/m=c\mathbf u$. From $\hbar\,dk_z/dt=f$,

$$
\frac{du_z}{dt}=\frac{f}{\sqrt{2m}}=\frac{fc}{2}\equiv g .
$$

A flight of duration $t$ therefore gives

$$
u_z'=u_z+gt,\qquad \Delta z=ct\left(u_z+\frac{gt}{2}\right).
$$

The transverse part $p=u_x^2+u_y^2$ is unchanged. The energy gain is

$$
(u_z+gt)^2-u_z^2=2gt\left(u_z+\frac{gt}{2}\right)=f\,\Delta z,
$$

because $2g=fc$. The state needs two numbers, $u_z$ and $p$.

Deformation coupling to dispersionless optical phonons gives rates proportional to the final density of states:

$$
W_{\rm em}=C(N+1)\sqrt{E-\hbar\omega},\qquad
W_{\rm ab}=CN\sqrt{E+\hbar\omega},
$$

with $W_{\rm em}=0$ below $\hbar\omega$ and $N=1/(e^{\hbar\omega/k_BT}-1)$. The final direction is isotropic. At energies far above $\hbar\omega$, the phonon rate tends to $C(2N+1)\sqrt E$ and the speed is $c\sqrt E$. Their ratio is an energy-independent mean free path $\lambda$, so

$$
C=\frac{c}{\lambda(2N+1)} .
$$

The Keldysh rate is

$$
W_{\rm ii}=P\left(\frac{E-E_{\rm th}}{E_{\rm th}}\right)^2\quad(E>E_{\rm th}),
$$

and zero otherwise. After ionization the excess $E-E_{\rm th}$ is shared equally by two electrons and a hole. This sharing, and the isotropic direction given to the followed electron, are modelling choices.

## Self-scattering without an energy ceiling

Let $W=W_{\rm em}+W_{\rm ab}+W_{\rm ii}$. A constant bound on $W$ would require a maximum energy, which this model does not have. Instead, limit each flight to $\tau=q/g$, so that $u_z$ changes by at most $q$. During the flight

$$
E(t)=p+(u_z+gt)^2
$$

is a convex function of time, so its maximum lies at an end of the interval. Since $W$ does not decrease with energy,

$$
\Gamma=W\!\left(\max\left[p+u_z^2,\;p+(u_z+q)^2\right]\right)
$$

bounds the rate throughout the capped flight.

Draw a candidate time $t=-\ln r/\Gamma$, with $r$ uniform between 0 and 1. If $t\geq\tau$, move for $\tau$ and start a new flight. Otherwise move for $t$ and accept a real collision with probability $W(E)/\Gamma$; a rejected candidate leaves the momentum unchanged.

To see that this gives the right law, let $S(t)$ be the probability that no real collision has occurred. In a short time $dt$ a candidate appears with probability $\Gamma\,dt$ and is accepted with probability $W/\Gamma$. The product is $W\,dt$, whatever bound is in force. Hence

$$
\frac{dS}{dt}=-W(E(t))S,\qquad
S(t)=\exp\left[-\int_0^tW(E(s))\,ds\right].
$$

Restarting at the cap is harmless because an exponential waiting time has no memory.

This was tested at 5 MV/cm, with the parameters given below, for 200,000 flights starting from $u_z=-0.5\ \sqrt{\rm eV}$ and $p=4$ eV. The sampled survival was 0.3311 after 1 fs and 0.0382 after 3 fs; direct integration gives 0.3298 and 0.0377. The binomial standard errors are about 0.0011 and 0.0004, so both differences are near 1.2 standard errors.

## Pseudocode

```
initialize uz, p for every electron
for each flight, warm-up included:
    Ehigh = max(p + uz^2, p + (uz + q)^2)
    Gamma = W(Ehigh)
    t = exponential_random / Gamma
    hit = (t < q/g)
    t = min(t, q/g)
    dz = c*t*(uz + g*t/2)
    uz = uz + g*t
    E = p + uz^2
    event = none
    if hit:
        R = uniform_random * Gamma
        if R < Wem(E):
            event = emission;   Enew = E - hw
        else if R < Wem(E) + Wab(E):
            event = absorption; Enew = E + hw
        else if R < W(E):
            event = ionization; Enew = (E - Eth)/3
    if event is not none:
        mu = 2*uniform_random - 1
        uz = sqrt(Enew)*mu
        p = Enew*(1 - mu^2)
    if warm-up is over:
        add dz to distance
        if event is ionization: add 1 to events
```

The distance must be signed and must include every flight, also those ending in a rejected candidate or at the cap. Electrons may be advanced by equal numbers of flights although their clocks then differ. The estimator is a ratio of two long-run averages per flight, and the number of flights cancels.

## The estimator and its error

Let $X$ be the signed displacement between successive ionizations of the followed electron. For a long run,

$$
\hat\alpha=\frac{\sum_b n_b}{\sum_b z_b}\longrightarrow\frac{1}{\langle X\rangle},
$$

where block $b$ contains $n_b$ events and distance $z_b$. Subtracting the true value $\alpha$ gives

$$
\hat\alpha-\alpha=\frac{\sum_b(n_b-\alpha z_b)}{\sum_b z_b}.
$$

The numerator is a sum of residuals with zero mean. For $B$ independent blocks its variance is $B$ times that of one residual. With $r_b=n_b-\hat\alpha z_b$, whose sum vanishes, the single-block variance is estimated by $\sum_b r_b^2/(B-1)$. Therefore

$$
{\rm SE}(\hat\alpha)=
\frac{\sqrt{\dfrac{B}{B-1}\sum_b r_b^2}}{\sum_b z_b}.
$$

This leading-order formula needs a total distance whose relative fluctuation is small. Events and distance enter the residual together, so their correlation is included.

Independence is the delicate condition. After ionizing, an electron has little energy and must climb again, so an event makes another one soon afterwards less likely. Blocks shorter than this memory miss the negative correlation. For nearly independent intervals, the total residual over $n$ events is approximately $\sum_i(1-\alpha X_i)$, with variance $n\alpha^2\sigma_X^2$. Dividing its square root by the distance $n/\alpha$, and using $\alpha=1/\langle X\rangle$, gives

$$
{\rm SE}=\frac{\alpha}{\sqrt n}\,\frac{\sigma_X}{\langle X\rangle}.
$$

For exponential intervals the last factor is 1, the Poisson result.

## A deterministic value for comparison

Every real collision makes the direction isotropic, so the energy after a collision contains all the information needed for the next flight. These energies form a Markov chain. From energy $E$ and direction cosine $\mu$, the pre-collision energy at time $t$ is

$$
E_1=E(1-\mu^2)+(\sqrt E\,\mu+gt)^2.
$$

The probability that the flight ends in channel $j$ between $t$ and $t+dt$ is

$$
\frac{d\mu}{2}\,W_j(E_1)S(t)\,dt .
$$

The final energy is $E_1-\hbar\omega$, $E_1+\hbar\omega$ or $(E_1-E_{\rm th})/3$, and the displacement is $(E_1-E)/f$. Integrating over $\mu$ and $t$ produces matrices $K_j(E,E')$. The stationary distribution $\pi$ satisfies $\pi\sum_jK_j=\pi$, and

$$
\alpha=\frac{\text{mean ionizations per collision}}
{\text{mean displacement per collision}} .
$$

A final energy at distance $sh$ from a node of a grid with spacing $h$ is shared among three nodes with weights $s(s-1)/2$, $1-s^2$ and $s(s+1)/2$. Their sum is 1, their first moment is $s$ and their second is $s^2$. The grid thus preserves the mean energy and adds no spurious energy diffusion at second order.

## Worked example at 5 MV/cm

Take $m=1.0\,m_0$, $\hbar\omega=0.10$ eV, $E_{\rm th}=3.5$ eV, $\lambda=1.1$ nm, $P=5\times10^{14}$ s$^{-1}$ and 300 K. Then $N=0.0213$, $c=0.5931$ nm fs$^{-1}$ eV$^{-1/2}$, and

$$
C=\frac{0.5931}{1.1(1+2\times0.0213)}
=0.517\ {\rm fs^{-1}\,eV^{-1/2}} .
$$

The force is 0.5 eV/nm. The cap $q=0.4\ \sqrt{\rm eV}$ corresponds to 2.70 fs.

After a warm-up of 1,500 flights, 1,000 electrons made 16,000 flights each. They produced 37,561 ionizations over a net distance of $2.5192\times10^6$ nm:

$$
\hat\alpha=\frac{37561}{2.5192\times10^6\ {\rm nm}}
=0.01491\ {\rm nm^{-1}}=1.491\times10^5\ {\rm cm^{-1}} .
$$

The chain gives $3.2946\times10^{-3}$ ionizations and 0.2208 nm per collision, hence $1.492\times10^5$ cm$^{-1}$. Its energy spacing was 0.04 eV, with 400 time cells; changing to 0.06 eV and 280 cells moved the result by 0.023%. The 16 directions and the 14 eV upper limit were kept fixed in that comparison. Refining grid, time cells, directions and upper limit together shifts the chain values by about 0.03%. This leaves $1.492\times10^5$ unchanged, but the last digits of 3.2946, of 0.2208 and of the growth coefficient below are not significant.

In the first four error estimates below, each block pools all 1,000 electrons over the stated number of flights per electron. The estimates, in cm$^{-1}$, depend on block length as expected:

- One flight per block: 790.
- Ten flights: 787.
- One hundred flights: 631.
- Four hundred flights: 561.
- Each electron's whole history as one block: 620.

The Poisson error would be $1.491\times10^5/\sqrt{37561}=769$ cm$^{-1}$. The sampled intervals have $\sigma_X/\langle X\rangle=0.806$, which lowers it to 620 cm$^{-1}$, in agreement with the independent electrons. The 400-flight value rests on 40 blocks. For nearly normal residuals its own relative uncertainty is about $1/\sqrt{2\times39}=11\%$, so 561 and 620 are compatible. I quote $\alpha=(1.491\pm0.006)\times10^5$ cm$^{-1}$; this one-standard-error interval is statistical and says nothing about the validity of the model.

Energy accounting gives a further reading. Phonons receive 86.2% of the field energy and ionization 13.8%, so the mean loss per ionization is

$$
\frac{0.138\times0.5\ {\rm eV/nm}}{0.01491\ {\rm nm^{-1}}}=4.63\ {\rm eV}.
$$

One event removes $E-(E-E_{\rm th})/3=(2E+E_{\rm th})/3$. The mean energy at ionization is therefore $(3\times4.63-3.5)/2\approx5.2$ eV, well above threshold: this Keldysh rate is soft.

## Event coefficient and avalanche growth

The event coefficient is not, in general, the exponent with which an electron avalanche grows in space. Let $b(z)$ be the density of electron births, and let each ionization leave two statistically identical electrons. Ignore ionization by holes. Then

$$
b(z)=2\int b(z-x)\,P_X(x)\,dx ,
$$

where $P_X$ is the distribution of $X$. Inserting $b\propto e^{az}$ and cancelling $e^{az}$ gives

$$
2\langle e^{-aX}\rangle=1 .
$$

For an exponential $X$ the average is $\alpha/(\alpha+a)$, so $a=\alpha$. In the opposite limit of a fixed interval, $a=\alpha\ln2$. This is also a lower bound for independent intervals: Jensen's inequality gives $1/2=\langle e^{-aX}\rangle\geq e^{-a\langle X\rangle}$, hence $a\langle X\rangle\geq\ln2$.

The chain yields $a$ without assuming independent intervals. Multiply each transition by $e^{-a\Delta z}$, count ionizing transitions twice, and find the $a$ at which the largest eigenvalue is 1. The result is $a=1.290\times10^5$ cm$^{-1}$, or $0.864\,\alpha$. Inserted into 18,899 simulated intervals, it gives $2\langle e^{-aX}\rangle=1.0009\pm0.0033$.

A simple intermediate case shows where the reduction comes from. Let $X$ be a dead length $d$ plus an exponential length of mean $\langle X\rangle-d$. Then $\sigma_X/\langle X\rangle=1-d/\langle X\rangle$, and 0.806 implies $d=0.194\langle X\rangle$. With $y=a\langle X\rangle$, the growth condition becomes

$$
2e^{-0.194y}=1+0.806y,
$$

whose solution is $y\approx0.86$, close to the chain value. With the sampled mean of 66.8 nm, $d\approx13$ nm. This fitted length exceeds the ballistic minimum from rest, $E_{\rm th}/f=7$ nm. Collisions on the climb and the soft threshold both plausibly contribute; their shares were not separated.

## Cost, stability and failure modes

Work is proportional to electrons times flights, and memory to the number of electrons if block sums are accumulated on the way. In the main run 71.3% of flights ended in a real collision, and one ionization cost $1.6\times10^7/37561\approx430$ flights. A larger $q$ reduces restarts but loosens the bound and raises rejection; a smaller one does the reverse. Neither changes the physical law.

Low field is the expensive limit. At 4 MV/cm, 10,000 flights per electron gave 6,495 events and $\alpha=(3.66\pm0.04)\times10^4$ cm$^{-1}$, against $3.63\times10^4$ from the chain. At 3 MV/cm the chain gives $2.05\times10^3$ cm$^{-1}$, a mean interval of about 4,900 nm. Well above the phonon energy, emission and absorption occur in the ratio $(N+1):N$, so a phonon collision removes on average $\hbar\omega/(2N+1)=0.096$ eV. If phonons take nearly all the energy, this loss equals the field energy gained per collision. With a force of 0.3 eV/nm the drift per collision is then about $0.096/0.3=0.32$ nm, so one event needs some 15,000 collisions. A 1% Poisson error needs $10^4$ events, hence about $1.5\times10^8$ collisions. The chain, or a variance-reduction method, is then preferable.

Several conditions deserve explicit guards:

- If $W$ falls anywhere with energy, as a realistic density of states can make it do, endpoint evaluation no longer bounds it. Use the maximum over the energy range of the flight.
- At zero temperature $\Gamma$ can vanish for a slow electron. Move it to the cap without drawing a candidate.
- Intervals selected because they finish inside a short run favour small $X$. Here they were selected by starting in the first half of the run, and fewer than 0.5% remained unfinished.
- The energy balance $fZ=\text{phonon loss}+\text{ionization loss}+\Delta E_{\rm kin}$, summed over electrons, should close to rounding error. Here it closed within a relative $10^{-8}$. It detects faulty bookkeeping, but not wrong physical rates.

## Relation to 4H-SiC devices

The gap scale, phonon energy and fields belong roughly to 4H-SiC power junctions. Lightly doped junctions break down at roughly 2 to 3 MV/cm, and heavier doping raises the field, so 5 MV/cm is high. The mass is well above typical band-edge values; it slows the electron at a given energy but is not a model of the higher bands. At fixed $\lambda$ the mass enters $\alpha$ only through $P/c$, so the heavy mass raises $\alpha$: with $m=0.33\,m_0$ it would be lower by a factor of about 0.83. The mean free path and Keldysh prefactor are effective parameters, not measured constants. Holes, omitted here, matter greatly in real 4H-SiC avalanches. The coefficients above are thus properties of the model, not predictions for a device.

Among the assumptions varied here, the parabolic band has the largest effect. At threshold the wavevector is 9.58 nm$^{-1}$, against a rough in-plane zone size ($\Gamma$ to M) of 11.70 nm$^{-1}$; scaling by $\sqrt{5.2/3.5}$ gives the mean ionizing electron a wavevector of that size. Along the $c$ axis, the field direction of usual vertical devices, the zone edge lies at only $\pi/c\approx3.1$ nm$^{-1}$, which the model electron reaches at about 0.4 eV. To size the effect, replace $E=u^2$ by $E(1+\beta E)=u^2$ with $\beta=0.1$ eV$^{-1}$, holding $m$, $C$ and the Keldysh rate fixed. The chain result at 5 MV/cm then falls to about $3\times10^{-4}$ of its parabolic value (rounded to 0.000 in the output).

A diffusion estimate shows one cause of the effect, the harder climb to threshold, though not its size. With isotropic directions and exponential path lengths, the energy gain per flight has variance $2f^2\lambda^2/3$, hence a diffusion coefficient $D=f^2\lambda^2/3$ per collision. The mean phonon loss is $w=\hbar\omega/(2N+1)$. Balancing diffusion against loss, $-D\,dn/dE=wn$, gives the leading factor $e^{-E/\Theta}$ with

$$
\Theta=\frac Dw=\frac{(0.5\times1.1)^2}{3\times0.0959}\ {\rm eV}=1.05\ {\rm eV}.
$$

Nonparabolicity divides the velocity by $1+2\beta E$ at given $u$ and multiplies the density of states by the same factor. The mean free path falls by its square and $D$ by its fourth power. The exponent at threshold changes from $3.5/1.05=3.3$ to

$$
\frac1\Theta\int_0^{E_{\rm th}}(1+2\beta E)^4dE
=\frac{(1.7)^5-1}{10\beta\Theta}\approx12.6 .
$$

Taken literally, the difference of about 9.2 would suppress ionization by roughly $10^{-4}$, prefactors aside. This is only a rough guide. At threshold the mean free path has shrunk to $1.1/1.7^2=0.38$ nm, so $f\lambda=0.19$ eV, while the local decay energy $D/w$ is only 0.13 eV. The distribution then changes strongly within a single flight, and the diffusion formula overstates the exponent: in the chain the local decay energy at threshold is about 0.24 eV, and the population there falls only by a factor of about 60. The remaining factor, of similar size, arises above threshold, where the soft Keldysh rate meets a steeper tail and a larger phonon rate. The mean energy at ionization drops from 5.2 to 4.0 eV, and with a prefactor 1,000 times larger the ratio is only about $9\times10^{-3}$. The nearness of $10^{-4}$ to the chain ratio is therefore partly accidental. A changed band therefore requires new scattering parameters; correcting the old coefficient afterwards is not enough.

Other changes, each made alone at 5 MV/cm, are smaller. Raising the temperature to 450 K at fixed $C$ multiplies $\alpha$ by 0.793. Shortening $\lambda$ by 10% multiplies it by 0.590. At threshold the total rate $W$ is $9.95\times10^{14}$ s$^{-1}$, giving a collision half-width $\hbar W/2=0.327$ eV. This exceeds the phonon energy, so sharp energy conservation in each collision is itself doubtful. Lowering $E_{\rm th}$ by that half-width multiplies $\alpha$ by 1.338, which indicates a scale and is not a theory of broadening.

Interband tunnelling through a triangular barrier has the exponent

$$
2\int_0^{E_g/f}\frac{\sqrt{2m_r(E_g-fx)}}{\hbar}\,dx
=\frac{4\sqrt{2m_r}\,E_g^{3/2}}{3\hbar f}=36.6
$$

for $E_g=3.3$ eV and reduced mass $m_r=0.2\,m_0$. The corresponding factor is $1.2\times10^{-16}$ per attempt. It is sensitive to the barrier shape: a two-band barrier with equal electron and hole masses and the same $m_r$ multiplies the exponent by $3\pi/(8\sqrt2)=0.833$, giving 30.5 and a factor of about $6\times10^{-14}$. Tunnelling would supply starting carriers; it does not enter the event coefficient of an electron already in the band. Polar phonon coupling, anisotropy and the real band structure remain outside these estimates. The complete values are in the numerical output.

## Table of computed values

```
mass 1.0 m0; phonon 0.10 eV; threshold 3.5 eV
phonon mean free path 1.1 nm at 300 K
Keldysh prefactor 5.0e+14 1/s
phonon occupation 0.0213
speed factor 0.5931 nm/fs per sqrt(eV)
phonon coupling C 0.5171 1/fs per sqrt(eV)
flight cap in u_z 0.4 sqrt(eV) = 2.70 fs
survival at 1 fs: sampled 0.3311, integral 0.3298
survival at 3 fs: sampled 0.0382, integral 0.0377
main field 5.0 MV/cm; electrons 1000; flights each 16000
ionization events 37561
total drift distance 2.5192e+06 nm
real collisions per flight 0.713
drift velocity 1.247e+07 cm/s
field energy to phonons 86.2 %
field energy to ionization 13.8 %
Monte Carlo alpha 0.014910 1/nm = 1.4910e+05 1/cm
error, blocks of 1 flights: 7.901e+02 1/cm
error, blocks of 10 flights: 7.866e+02 1/cm
error, blocks of 100 flights: 6.313e+02 1/cm
error, blocks of 400 flights: 5.610e+02 1/cm
error, independent electrons 6.201e+02 1/cm
error, interval spread 6.202e+02 1/cm
chain: ionizations per collision 3.2946e-03
chain: drift per collision 0.2208 nm
chain alpha at 3 MV/cm: 2.0511e+03 1/cm
chain alpha at 4 MV/cm: 3.6328e+04 1/cm
chain alpha at 5 MV/cm: 1.4924e+05 1/cm
chain change on coarser grid 0.023 %
Monte Carlo alpha at 4 MV/cm 3.6649e+04 1/cm
its 400-flight block error 4.634e+02 1/cm
its independent-electron error 4.381e+02 1/cm
events at 4 MV/cm 6495
intervals 18899; mean 66.77 nm; std/mean 0.8062
growth coefficient 1.2896e+05 1/cm
growth / event coefficient 0.8641
2<exp(-aX)> = 1.0009 +/- 0.0033
ballistic dead space 7.00 nm
alpha at 450 K / alpha at 300 K 0.793
nonparabolicity 0.1 1/eV: alpha ratio 0.000
10% shorter mean free path: alpha ratio 0.590
total rate at threshold 9.948e+14 1/s
collision half-width at threshold 0.327 eV
threshold lowered by it: alpha ratio 1.338
threshold wavevector 9.58 1/nm
rough zone edge 11.70 1/nm (lattice 0.31 nm)
tunnelling: gap 3.3 eV, reduced mass 0.2 m0
tunnelling exponent 36.6; factor 1.2e-16
```
